# Bit-line capacitance for the largest read signal of a ferroelectric cell: a numerical check

```python
"""
Read signal of a ferroelectric memory cell on a floating bit line.

Result under test: a square-loop cell (switched charge Q, coercive voltage Vc)
in parallel with a linear capacitance C, driven by a held plate voltage V > Vc,
gives the largest difference between its two read states when the bit-line
capacitance is B = (Q + C*Vc)/(V - Vc); the difference there is
Q*(V - Vc)/(Q + C*V).

Units: fF, V, fC, ps, kOhm (kOhm*fF = ps, fF*V = fC).
u = cell voltage, v = bit-line voltage, q = charge switched so far.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm


def best_bitline(Q, C, V, Vc):
    return (Q + C * Vc) / (V - Vc)


def best_signal(Q, C, V, Vc):
    return Q * (V - Vc) / (Q + C * V)


def signal_formula(B, Q, C, V, Vc):
    """Derived three-range law for the difference between the read states."""
    if B <= C * Vc / (V - Vc):
        return 0.0
    if B <= best_bitline(Q, C, V, Vc):
        return V - Vc - C * V / (B + C)
    return Q / (B + C)


def signal_domains(B, Q, C, V, thresholds):
    """Flip small domains one by one, lowest threshold first, while the cell
    voltage left by charge conservation still exceeds the next threshold."""
    count = len(thresholds)
    charge_each = Q / count
    v_before = (C * V + charge_each * np.arange(count)) / (B + C)
    flipped = np.count_nonzero(V - v_before > thresholds)
    v_switching = (C * V + flipped * charge_each) / (B + C)
    v_quiet = C * V / (B + C)
    return v_switching - v_quiet


def transient(B, Q, C, V, Vc, access=5.0, viscosity=5.0, dt=0.2, span=4000.0):
    """Time-domain read through an access resistance with finite switching
    speed. Returns v with the plate held, then v after the plate returns to 0."""
    u = v = q = 0.0
    results = []
    for plate in (V, 0.0):
        for _ in range(int(span / dt)):
            current = (plate - u - v) / access
            dq = 0.0
            if u > Vc:
                dq = min((u - Vc) / viscosity * dt, Q - q)
            elif u < -Vc:
                dq = max((u + Vc) / viscosity * dt, -q)
            u += (current * dt - dq) / C
            v += current * dt / B
            q += dq
        results.append(v)
    return results


# ---------- example: rough typical values for hafnium-zirconium oxide --------
thickness_nm = 10.0
area_um2 = 0.1
remanent_uC_cm2 = 20.0
coercive_MV_cm = 1.0
permittivity = 30.0
V = 2.5
Vc = coercive_MV_cm * thickness_nm / 10.0            # 1 MV/cm = 0.1 V/nm
Q = 2 * remanent_uC_cm2 * 10.0 * area_um2            # 1 uC/cm2 = 10 fC/um2
C = permittivity * epsilon_0 * area_um2 * 1e-12 / (thickness_nm * 1e-9) * 1e15
B_best = best_bitline(Q, C, V, Vc)
D_best = best_signal(Q, C, V, Vc)
S_best = B_best + C

# ---------- test: whole curve and its peak, three different cells ------------
domain_count = 20000
grid = np.arange(0.5, 120.0, 0.05)
curve_error = 0.0
location_error = 0.0
for cell in ((Q, C, V, Vc), (10.0, 8.0, 3.0, 1.2), (60.0, 5.0, 1.8, 0.6)):
    cell_thresholds = np.full(domain_count, cell[3])
    simulated = np.array([signal_domains(B, *cell[:3], cell_thresholds)
                          for B in grid])
    derived = np.array([signal_formula(B, *cell) for B in grid])
    curve_error = max(curve_error, np.max(np.abs(simulated - derived)))
    top = np.argmax(simulated)
    location_error = max(location_error, abs(grid[top] - best_bitline(*cell)))
    # grid spacing 0.05 fF times the steepest slope limits the peak height
    assert abs(simulated[top] - best_signal(*cell)) < 3e-3
assert curve_error < 1e-3        # one domain's charge on the smallest line
assert location_error < 0.12     # grid spacing plus one domain's charge

# ---------- test: slopes on the two sides of the corner ----------------------
fine = np.full(2000000, Vc)
step = 0.05
at_corner = signal_domains(B_best, Q, C, V, fine)
slope_low = (at_corner - signal_domains(B_best - step, Q, C, V, fine)) / step
slope_high = (signal_domains(B_best + step, Q, C, V, fine) - at_corner) / step
assert abs(slope_low / (C * V / S_best**2) - 1) < 0.01
assert abs(slope_high / (-Q / S_best**2) - 1) < 0.01

# ---------- test: without linear capacitance the peak is a plateau -----------
same = np.full(domain_count, Vc)
plateau = [signal_domains(B, Q, 0.0, V, same) for B in np.linspace(5, 25, 41)]
assert max(abs(np.array(plateau) - (V - Vc))) < 1e-3
assert signal_domains(35.0, Q, 0.0, V, same) < V - Vc - 0.1

# ---------- test: circuit dynamics, plate held and plate returned ------------
dynamic_error = 0.0
returned_signal = {}
for B in (15.0, B_best, 50.0):
    held_1, back_1 = transient(B, Q, C, V, Vc)
    held_0, back_0 = transient(B, 0.0, C, V, Vc)
    expected = signal_formula(B, Q, C, V, Vc)
    dynamic_error = max(dynamic_error, abs(held_1 - held_0 - expected))
    returned_signal[B] = back_1 - back_0
    assert abs(returned_signal[B] - min(expected, Vc)) < 1e-3
assert dynamic_error < 1e-3
cap_low = C * V / (V - 2 * Vc) - C
cap_high = Q / Vc - C
for B in (cap_low, cap_high):
    assert abs(signal_domains(B, Q, C, V, same) - Vc) < 1e-3

# ---------- test: best cell area for a given bit line ------------------------
line_fF = 100.0
area_best = area_um2 * line_fF / B_best
areas = np.arange(0.1, 1.0, 0.001)
area_signals = [signal_domains(line_fF, Q * a / area_um2, C * a / area_um2,
                               V, same) for a in areas]
assert abs(areas[np.argmax(area_signals)] - area_best) < 0.003
assert abs(max(area_signals) - D_best) < 3e-3


# ---------- spread of coercive voltages, slow plate ramp ---------------------
def spread_signal(u, sigma):
    switched = Q * norm.cdf((u - Vc) / sigma)
    return (V - u) * switched / (C * V + switched)


def spread_line(u, sigma):
    switched = Q * norm.cdf((u - Vc) / sigma)
    return (C * V + switched) / (V - u) - C


def spread_peak(sigma):
    found = minimize_scalar(lambda u: -spread_signal(u, sigma),
                            bounds=(Vc - 3 * sigma, Vc + 5 * sigma),
                            method="bounded", options={"xatol": 1e-9})
    return spread_line(found.x, sigma), -found.fun


sigma = 0.2
B_spread, D_spread = spread_peak(sigma)
B_narrow, D_narrow = spread_peak(0.05)
u_at_best = brentq(lambda u: spread_line(u, sigma) - B_best, 0.5, 2.0)
D_spread_at_best = spread_signal(u_at_best, sigma)
many = 200000
varied = Vc + sigma * norm.ppf((np.arange(many) + 0.5) / many)
coarse = np.arange(8.0, 40.0, 0.1)
varied_signals = np.array([signal_domains(B, Q, C, V, varied) for B in coarse])
assert abs(varied_signals.max() - D_spread) < 1e-4
# a smooth flat top fixes its position less sharply than its height
assert abs(coarse[np.argmax(varied_signals)] - B_spread) < 0.5
assert abs(signal_domains(B_best, Q, C, V, varied) - D_spread_at_best) < 1e-4
assert abs(spread_peak(0.002)[0] - B_best) < 0.2

# ---------- sizes of other neglected effects (rough or chosen inputs) --------
Vc_fast = Vc + 3 * 0.1                       # three decades, 0.1 V per decade
hot = (0.9 * Q, C, V, 0.9 * Vc)              # 10 percent lower Q and Vc
B_low_eps = best_bitline(Q, 0.8 * C, V, Vc)
leak_A_cm2, read_ns = 1e-3, 50.0
leak_fC = leak_A_cm2 * area_um2 * 1e-8 * read_ns * 1e-9 * 1e15
noise_mV = np.sqrt(k_boltzmann * 300.0 / (S_best * 1e-15)) * 1e3
start_field = V * B_best / S_best / thickness_nm * 10.0
breakdown_MV_cm = 4.0

print(f"film thickness {thickness_nm:.1f} nm, area {area_um2:.2f} um2")
print(f"remanent polarization (rough) {remanent_uC_cm2:.1f} uC/cm2")
print(f"coercive field (rough) {coercive_MV_cm:.2f} MV/cm")
print(f"relative permittivity (rough) {permittivity:.1f}")
print(f"drive V = {V:.2f} V, coercive Vc = {Vc:.2f} V")
print(f"switched charge Q = {Q:.2f} fC")
print(f"linear capacitance C = {C:.3f} fF")
print(f"switching starts above B = {C * Vc / (V - Vc):.3f} fF")
print(f"best bit line B* = {B_best:.2f} fF")
print(f"total S* = B* + C = {S_best:.2f} fF")
print(f"largest signal D* = {D_best:.4f} V")
print(f"at B*: v0 = {C * V / S_best:.4f} V, v1 = {(C * V + Q) / S_best:.4f} V")
for B in (10.0, 20.0, 60.0, 100.0):
    print(f"signal at B = {B:.0f} fF: {signal_formula(B, Q, C, V, Vc):.4f} V")
print(f"slope below B* (simulated) {slope_low * 1e3:.2f} mV/fF")
print(f"slope above B* (simulated) {slope_high * 1e3:.2f} mV/fF")
print(f"best area for {line_fF:.0f} fF line: {area_best:.3f} um2")
print(f"plate returned, at B*: signal {returned_signal[B_best]:.4f} V")
print(f"returned-plate flat top from {cap_low:.2f} to {cap_high:.2f} fF")
print(f"curve test, largest error {curve_error * 1e3:.3f} mV")
print(f"peak position test, largest error {location_error:.3f} fF")
print(f"circuit dynamics test, largest error {dynamic_error * 1e3:.4f} mV")
print(f"Vc spread {sigma:.2f} V: peak at {B_spread:.2f} fF, {D_spread:.4f} V")
print(f"  same spread, signal at B*: {D_spread_at_best:.4f} V")
print(f"Vc spread 0.05 V: peak at {B_narrow:.2f} fF, {D_narrow:.4f} V")
print(f"1000x faster read (chosen 0.1 V/decade, loop assumed square): Vc = {Vc_fast:.2f} V")
print(f"  B* = {best_bitline(Q, C, V, Vc_fast):.2f} fF, "
      f"D* = {best_signal(Q, C, V, Vc_fast):.4f} V")
print("hot cell (chosen: Q and Vc 10 percent lower):")
print(f"  B* = {best_bitline(*hot):.2f} fF, D* = {best_signal(*hot):.4f} V")
print(f"C 20 percent lower (chosen): B* = {B_low_eps:.2f} fF")
print(f"leakage (chosen) {leak_A_cm2:.0e} A/cm2 for {read_ns:.0f} ns")
print(f"  leaked charge / Q = {leak_fC / Q:.1e}")
print(f"thermal noise at 300 K on S*: {noise_mV:.3f} mV")
print(f"field in the non-switching state while the plate is held {start_field:.2f} MV/cm")
print(f"  fraction of rough {breakdown_MV_cm:.0f} MV/cm breakdown: "
      f"{start_field / breakdown_MV_cm:.2f}")
print("all assertions hold")
```

Output:

```
film thickness 10.0 nm, area 0.10 um2
remanent polarization (rough) 20.0 uC/cm2
coercive field (rough) 1.00 MV/cm
relative permittivity (rough) 30.0
drive V = 2.50 V, coercive Vc = 1.00 V
switched charge Q = 40.00 fC
linear capacitance C = 2.656 fF
switching starts above B = 1.771 fF
best bit line B* = 28.44 fF
total S* = B* + C = 31.09 fF
largest signal D* = 1.2864 V
at B*: v0 = 0.2136 V, v1 = 1.5000 V
signal at B = 10 fF: 0.9753 V
signal at B = 20 fF: 1.2069 V
signal at B = 60 fF: 0.6384 V
signal at B = 100 fF: 0.3896 V
slope below B* (simulated) 6.88 mV/fF
slope above B* (simulated) -41.31 mV/fF
best area for 100 fF line: 0.352 um2
plate returned, at B*: signal 1.0000 V
returned-plate flat top from 10.63 to 37.34 fF
curve test, largest error 0.400 mV
peak position test, largest error 0.038 fF
circuit dynamics test, largest error 0.0015 mV
Vc spread 0.20 V: peak at 18.58 fF, 1.1352 V
  same spread, signal at B*: 1.0848 V
Vc spread 0.05 V: peak at 26.53 fF, 1.2125 V
1000x faster read (chosen 0.1 V/decade, loop assumed square): Vc = 1.30 V
  B* = 36.21 fF, D* = 1.0291 V
hot cell (chosen: Q and Vc 10 percent lower):
  B* = 23.99 fF, D* = 1.3508 V
C 20 percent lower (chosen): B* = 28.08 fF
leakage (chosen) 1e-03 A/cm2 for 50 ns
  leaked charge / Q = 1.3e-06
thermal noise at 300 K on S*: 0.365 mV
field in the non-switching state while the plate is held 2.29 MV/cm
  fraction of rough 4 MV/cm breakdown: 0.57
all assertions hold
```
